**Momentum mass and curvature mass in a Kane band**

For E(1 + αE) = ħ²k²/2m, the momentum mass ħk/v is mg and the longitudinal curvature mass ħ²/(d²E/dk²) is mg³, where g = 1 + 2αE, E is the energy above the band edge, m is the edge mass and α is the nonparabolicity. The program asserts both laws against finite differences of eigenvalues of a two-band Hamiltonian. It also asserts the full inverse-mass tensor at an oblique wavevector, the closure of a cyclotron orbit after the period set by the momentum mass, and the final speed from an integrated Newton equation. For a quantum well, it asserts the same powers relative to the subband edge and shows that the inverse mass averaged over a filled disc equals the inverse momentum mass at the Fermi level. With rough InGaAs parameters and 0.20 eV gained from rest, the output gives masses of 0.062 and 0.136 m0 and a speed of 9.7 × 10⁷ cm/s. Equating the force to the momentum mass times dv/dt would give 11.7 × 10⁷ cm/s, whereas equating it to the rate of change of the product of momentum mass and velocity gives the correct speed. The output also gives a 31% estimated probability of polar-phonon scattering during the flight and a three-band curvature mass of 0.120 m0. The three-band model omits remote bands and warping, so its mass does not show the size or even the sign of the correction for the real alloy: an eight-band model with usual alloy parameters gives 0.16 to 0.22 m0, depending on direction.

## Check in Python

```python
# Result under test: for a Kane band E(1 + alpha E) = hbar^2 k^2 / (2 m),
#   momentum mass   hbar k / v            = m g
#   curvature mass  hbar^2 / (d2E/dk2)    = m g^3,   g = 1 + 2 alpha E.
# E: energy above the band edge (eV); k: wavevector (1/nm); m: edge mass in
# units of the free-electron mass m0; alpha: nonparabolicity (1/eV).
# Time is in fs, length in nm; 1 nm/fs = 1e8 cm/s.
# Material parameters are rough values for an In0.53Ga0.47As channel.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

HBAR = sc.hbar / sc.e * 1e15                      # eV fs
H2 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m0), eV nm^2
M0 = HBAR**2 / (2 * H2)                           # m0 in eV fs^2/nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9 # e^2/(4 pi eps0), eV nm

m, alpha = 0.042, 1.2
gap, spin_orbit, valley_L = 0.75, 0.33, 0.5       # eV
field_MVcm, length = 0.05, 40.0                   # MV/cm, nm
force = field_MVcm * 0.1                          # eV/nm
width, sheet_cm2, mobility = 10.0, 2e12, 1e4      # nm, cm^-2, cm^2/Vs
temperature = 300.0
phonon, eps_inf, eps_static = 0.034, 11.6, 13.9   # eV, relative permittivities


def close(a, b, rel):
    return np.allclose(a, b, rtol=rel, atol=0)


def kane_energy(k):
    """Upper eigenvalue of the two-band Hamiltonian with gap 1/alpha."""
    k = np.asarray(k, float)
    h = np.zeros(k.shape + (2, 2))
    h[..., 0, 1] = h[..., 1, 0] = np.sqrt(H2 / (m * alpha)) * k
    h[..., 1, 1] = -1 / alpha
    return np.linalg.eigvalsh(h)[..., -1]


def three_band_energy(k):
    """Conduction, light-hole and split-off bands with free-electron term."""
    k = np.asarray(k, float)
    ep = (1 / m - 1) / (2 / (3 * gap) + 1 / (3 * (gap + spin_orbit)))
    h = np.zeros(k.shape + (3, 3))
    c = np.sqrt(ep * H2) * k
    h[..., 0, 1] = h[..., 1, 0] = c * np.sqrt(2 / 3)
    h[..., 0, 2] = h[..., 2, 0] = c * np.sqrt(1 / 3)
    h[..., 1, 1], h[..., 2, 2] = -gap, -gap - spin_orbit
    return np.linalg.eigvalsh(h)[..., -1] + H2 * k**2


def slopes(energy, k, h=0.004):
    """First and second k-derivatives by five-point differences."""
    a, b, c, d, e = [energy(k + j * h) for j in range(-2, 3)]
    return ((a - 8*b + 8*d - e) / (12*h),
            (-a + 16*b - 30*c + 16*d - e) / (12*h*h))


def masses(energy, k):
    first, second = slopes(energy, k)
    return 2 * H2 * k / first, 2 * H2 / second


def k_of(energy):
    return np.sqrt(m * energy * (1 + alpha * energy) / H2)


def g_of(energy):
    return 1 + 2 * alpha * energy


# Mass laws against differentiated eigenvalues
energies = np.array([0.01, 0.05, 0.1, 0.2, 0.3, 0.6, 1.0])
ks = k_of(energies)
assert close(kane_energy(ks), energies, 1e-10)
mp_num, ml_num = masses(kane_energy, ks)
assert close(mp_num, m * g_of(energies), 1e-6)
assert close(ml_num, m * g_of(energies)**3, 1e-6)
v_limit = 1 / np.sqrt(2 * alpha * m * M0)
assert close(slopes(kane_energy, 40.0)[0] / HBAR, v_limit, 1e-3)

# Local powers of energy, from numerical masses
E_end = force * length
k_end, g_end = k_of(E_end), g_of(E_end)
mp_end, ml_end = masses(kane_energy, k_end)
lo, hi = (np.array(masses(kane_energy, k_of(E_end * s))) for s in (0.99, 1.01))
power_p, power_l = np.log(hi / lo) / np.log(1.01 / 0.99)
assert close([power_p, power_l],
             [(g_end - 1) / g_end, 3 * (g_end - 1) / g_end], 1e-3)

# Full inverse-mass tensor at an oblique wavevector
direction = np.array([1.0, 2.0, 2.0]) / 3
hessian, step = np.zeros((3, 3)), 0.002
unit = np.eye(3) * step
for i in range(3):
    for j in range(3):
        for si in (1, -1):
            for sj in (1, -1):
                q = k_end * direction + si * unit[i] + sj * unit[j]
                hessian[i, j] += si * sj * kane_energy(np.linalg.norm(q))
hessian /= 4 * step**2
inverse_mass = hessian / (2 * H2)
assert close(np.linalg.eigvalsh(inverse_mass),
             [1 / ml_end, 1 / mp_end, 1 / mp_end], 1e-3)
assert close(direction @ inverse_mass @ direction, 1 / ml_end, 1e-3)


# Cyclotron orbit: it must close after a period set by the momentum mass
def orbit(s, q, d=1e-3):
    vx = (kane_energy(np.hypot(q[0]+d, q[1]))
          - kane_energy(np.hypot(q[0]-d, q[1]))) / (2*d)
    vy = (kane_energy(np.hypot(q[0], q[1]+d))
          - kane_energy(np.hypot(q[0], q[1]-d))) / (2*d)
    return [-vy, vx]


period = 2 * np.pi * m * g_end / (2 * H2)
turn = solve_ivp(orbit, (0, period), [k_end, 0.0], rtol=1e-8, atol=1e-10)
assert np.linalg.norm(turn.y[:, -1] - [k_end, 0]) < 1e-4 * k_end

# Ballistic flight: Newton's law with the curvature mass
v_end = slopes(kane_energy, k_end)[0] / HBAR
flight = HBAR * k_end / force
newton = solve_ivp(lambda t, y: [force / (m * M0 * g_of(y[1])**3),
                                force * y[0]],
                   (0, flight), [0.0, 0.0], rtol=1e-9, atol=1e-12)
assert close(newton.y[:, -1], [v_end, E_end], 1e-6)
assert close(v_end, np.sqrt((1 - g_end**-2) / (2 * alpha * m * M0)), 1e-6)
v_false_newton = np.sqrt(np.log(g_end) / (alpha * m * M0))
integral = quad(lambda e: 2 / (m * M0 * g_of(e)), 0, E_end)[0]
assert close(v_false_newton, np.sqrt(integral), 1e-8)
v_false_ratio = HBAR * k_end / (ml_end * M0)
v_parabolic = np.sqrt(2 * E_end / (m * M0))

# General isotropic relation, tested on the three-band model
k3 = brentq(lambda q: three_band_energy(q) - E_end, 0.05, 2.0)
mp3, ml3 = masses(three_band_energy, k3)
up, down = (masses(three_band_energy, k3 * s)[0] for s in (1.005, 0.995))
log_slope = np.log(up / down) / np.log(1.005 / 0.995)
assert close(ml3, mp3 / (1 - log_slope), 1e-3)
assert close(masses(three_band_energy, 0.01)[1], m, 5e-3)
power3 = np.log(ml3 / m) / np.log(mp3 / m)

# Hard-wall well, conduction component zero at the walls: fixed kz,
# motion in the plane
kz = np.pi / width


def well_energy(k):
    return kane_energy(np.sqrt(np.asarray(k)**2 + kz**2))


E1 = float(well_energy(0.0))
E2 = float(kane_energy(2 * kz))
g0 = g_of(E1)
edge_mass = 2 * H2 / slopes(well_energy, 0.0)[1]
assert close(edge_mass, m * g0, 1e-6)
k_plane = np.array([0.1, 0.3, 0.6, 1.0])
ratio = g_of(well_energy(k_plane)) / g0
mpw, mlw = masses(well_energy, k_plane)
assert close(mpw, edge_mass * ratio, 1e-6)
assert close(mlw, edge_mass * ratio**3, 1e-6)

# Fixed kz from 0 to pi/width, same energy gain: both masses rise with kz.
# A finite barrier, where kz varies with in-plane k, is not covered.
bracket = []
for kz_try in np.linspace(0, kz, 7):
    start = float(kane_energy(kz_try))
    kp = np.sqrt(k_of(start + E_end)**2 - kz_try**2)
    bracket.append(masses(
        lambda q: kane_energy(np.sqrt(q**2 + kz_try**2)), kp))
bracket = np.array(bracket)
assert np.all(np.diff(bracket, axis=0) > 0)
mp_well, ml_well = bracket[-1]

# Conduction mass of the filled disc at zero temperature
density = sheet_cm2 * 1e-14                       # nm^-2
kF = np.sqrt(2 * np.pi * density)
EF = float(well_energy(kF)) - E1
assert EF < E2 - E1                               # one occupied subband
mpF, mlF = masses(well_energy, kF)
grid = (np.arange(1000) + 0.5) * kF / 1000
a, b = masses(well_energy, grid)
sea = np.sum(0.5 * (1/a + 1/b) * 2 * grid / kF**2) * kF / 1000
assert close(sea, 1 / mpF, 1e-5)
tau_right = mobility * 1e-4 * mpF * sc.m_e / sc.e * 1e12
tau_wrong = mobility * 1e-4 * mlF * sc.m_e / sc.e * 1e12

# Same mass at 300 K, constant relaxation time: sea and surface forms
kT = sc.k * temperature / sc.e
dk = 2.0 / 4000
grid = (np.arange(4000) + 0.5) * dk
level = well_energy(grid)
a, b = masses(well_energy, grid)
speed = slopes(well_energy, grid)[0]


def count(mu, e):
    return np.sum(expit((mu - e) / kT) * grid) * dk / np.pi


mu = brentq(lambda x: count(x, level) - density, E1 - 0.5, E1 + 0.5)
f = expit((mu - level) / kT)
sea_T = np.sum(f * 0.5 * (1/a + 1/b) * grid) * dk / np.pi / density
surface_T = np.sum(f * (1 - f) / kT * speed**2 / (4 * H2) * grid)
surface_T *= dk / np.pi / density
assert close(sea_T, surface_T, 1e-5)
second = kane_energy(np.sqrt(grid**2 + (2 * kz)**2))
second_ratio = count(mu, second) / density

# Degenerate injection: forward electron at the source Fermi energy
k_deg = np.sqrt(k_of(E1 + EF + E_end)**2 - kz**2)
mp_deg, ml_deg = masses(well_energy, k_deg)

# Polar-phonon rate: bulk, unscreened, unit Bloch overlap
bose = 1 / np.expm1(phonon / kT)
polar = COULOMB * phonon / HBAR * (1 / eps_inf - 1 / eps_static)


def phonon_rate(energy):
    k, total = k_of(energy), 0.0
    for final, weight in ((energy + phonon, bose), (energy - phonon, bose + 1)):
        if final > 0:
            kf = k_of(final)
            total += (polar * weight * m * g_of(final) / (2 * H2 * k)
                      * np.log((k + kf) / abs(k - kf)))
    return total


direct = 0.0
for final, weight in ((E_end + phonon, bose), (E_end - phonon, bose + 1)):
    kf = brentq(lambda q: kane_energy(q) - final, 0.01, 3)
    angle = quad(lambda c: 1 / (k_end**2 + kf**2 - 2*k_end*kf*c), -1, 1)[0]
    direct += polar * weight * kf**2 / slopes(kane_energy, kf)[0] * angle
rate_end = phonon_rate(E_end)
assert close(direct, rate_end, 1e-5)
path = (np.arange(2000) + 0.5) * k_end / 2000
events = sum(phonon_rate(float(e)) for e in kane_energy(path)) * flight / 2000
scatter_probability = 1 - np.exp(-events)

# Interband tunnelling exponent, two-band form with the 0.75 eV gap, for a
# uniform field long enough for the potential energy to drop by the full gap
decay = quad(lambda e: np.sqrt(m * e * (1 - e / gap) / H2), 0, gap)[0]
tunnel = 2 * decay / force
assert close(tunnel, np.pi * np.sqrt(m / H2) * gap**1.5 / (4 * force), 1e-6)

print(f"Edge mass: {m:.3f} m0; alpha: {alpha:.2f} /eV")
print(f"Gap, spin-orbit, L valley: {gap}, {spin_orbit}, {valley_L} eV")
print(f"Field: {field_MVcm:.2f} MV/cm; length: {length:.0f} nm")
print("Energy (eV), g, momentum mass (m0), curvature mass (m0):")
for i in range(1, 5):
    print(f"  {energies[i]:.2f}  {g_of(energies[i]):.3f}"
          f"  {mp_num[i]:.4f}  {ml_num[i]:.4f}")
print(f"Energy gained: {E_end:.3f} eV; final k: {k_end:.4f} /nm")
print(f"Final g: {g_end:.3f}; mass ratio g^2: {ml_end/mp_end:.3f}")
print(f"Local powers of energy: {power_p:.3f} and {power_l:.3f}")
print(f"Flight time: {flight:.1f} fs")
print(f"Final speed: {v_end*10:.2f} e7 cm/s")
print(f"Limiting speed: {v_limit*10:.2f} e7 cm/s")
print(f"Parabolic speed: {v_parabolic*10:.2f} e7 cm/s")
print(f"False speed, momentum mass times dv/dt = force: {v_false_newton*10:.2f} e7 cm/s")
print(f"False speed, hbar k/curvature mass: {v_false_ratio*10:.2f} e7 cm/s")
print(f"Three-band masses at same energy: {mp3:.4f}, {ml3:.4f} m0")
print(f"Three-band power linking the masses: {power3:.3f}")
print(f"Well width: {width:.0f} nm; sheet density: {sheet_cm2:.1e} cm^-2")
print(f"Subband edges: {E1:.4f}, {E2:.4f} eV")
print(f"Well g0: {g0:.3f}; subband-edge mass: {edge_mass:.4f} m0")
print(f"Fermi wavevector: {kF:.4f} /nm; Fermi energy: {EF:.4f} eV")
print(f"Fermi-level g: {g_of(E1+EF):.3f}")
print(f"Fermi-level masses: {mpF:.4f}, {mlF:.4f} m0")
print(f"Filled-disc conduction mass, 0 K: {1/sea:.4f} m0")
print(f"Conduction mass, {temperature:.0f} K: {1/sea_T:.4f} m0")
print(f"Second/first subband population, 300 K: {second_ratio:.4f}")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Relaxation time, momentum mass: {tau_right:.3f} ps")
print(f"False time, curvature mass: {tau_wrong:.3f} ps")
print(f"Well masses after flight from edge: {mp_well:.4f}, {ml_well:.4f} m0")
print(f"Well masses, degenerate injection: {mp_deg:.4f}, {ml_deg:.4f} m0")
print(f"Phonon energy: {phonon:.3f} eV")
print(f"Permittivities, high and static: {eps_inf}, {eps_static}")
print(f"Phonon scattering time at end: {1/rate_end:.1f} fs")
print(f"Scattering probability in flight: {scatter_probability:.3f}")
print(f"Interband tunnelling exponent: {tunnel:.1f}")
print(f"L-valley margin, bulk flight: {valley_L-E_end:.3f} eV")
print(f"L-valley margin, degenerate well: {valley_L-E1-EF-E_end:.3f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Edge mass: 0.042 m0; alpha: 1.20 /eV
Gap, spin-orbit, L valley: 0.75, 0.33, 0.5 eV
Field: 0.05 MV/cm; length: 40 nm
Energy (eV), g, momentum mass (m0), curvature mass (m0):
  0.05  1.120  0.0470  0.0590
  0.10  1.240  0.0521  0.0801
  0.20  1.480  0.0622  0.1362
  0.30  1.720  0.0722  0.2137
Energy gained: 0.200 eV; final k: 0.5229 /nm
Final g: 1.480; mass ratio g^2: 2.190
Local powers of energy: 0.324 and 0.973
Flight time: 68.8 fs
Final speed: 9.74 e7 cm/s
Limiting speed: 13.21 e7 cm/s
Parabolic speed: 12.94 e7 cm/s
False speed, momentum mass times dv/dt = force: 11.70 e7 cm/s
False speed, hbar k/curvature mass: 4.45 e7 cm/s
Three-band masses at same energy: 0.0603, 0.1203 m0
Three-band power linking the masses: 2.911
Well width: 10 nm; sheet density: 2.0e+12 cm^-2
Subband edges: 0.0816, 0.2704 eV
Well g0: 1.196; subband-edge mass: 0.0502 m0
Fermi wavevector: 0.3545 /nm; Fermi energy: 0.0876 eV
Fermi-level g: 1.406
Fermi-level masses: 0.0591, 0.0817 m0
Filled-disc conduction mass, 0 K: 0.0591 m0
Conduction mass, 300 K: 0.0611 m0
Second/first subband population, 300 K: 0.0069
Mobility: 10000 cm2/Vs
Relaxation time, momentum mass: 0.336 ps
False time, curvature mass: 0.464 ps
Well masses after flight from edge: 0.0704, 0.1382 m0
Well masses, degenerate injection: 0.0792, 0.1971 m0
Phonon energy: 0.034 eV
Permittivities, high and static: 11.6, 13.9
Phonon scattering time at end: 122.5 fs
Scattering probability in flight: 0.313
Interband tunnelling exponent: 107.1
L-valley margin, bulk flight: 0.300 eV
L-valley margin, degenerate well: 0.131 eV
ALL CHECKS PASSED
```
